# Exponential and Gaussian edges of a Langmuir adsorption front in a pore: a program that tests the result

```python
# RESULT UNDER TEST: irreversible Langmuir adsorption fed by diffusion into a
# long bare pore makes a front of invariant shape. With phi = -ln(vacancy),
#   xi = -sqrt(2 g(phi)) + E(phi),   g = phi - 1 + exp(-phi),
#   E(phi) = integral from phi to infinity of exp(-s)/sqrt(2 g(s)) ds.
# Ahead: coverage -> C exp(-xi). Behind: vacancy -> exp(-1 - xi^2/2).
# xi: distance from the front in penetration lengths lam = d/sqrt(3 beta).
# The front X is the total uptake, i.e. the integral of coverage over depth.
# beta: bare-site sticking probability; d: diameter of the cylindrical pore.
# Exposure: time integral of gas density, in units of the adsorption time.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded, toeplitz
from scipy.optimize import brentq


def g(s):
    if s < 1e-2:
        return s**2/2 - s**3/6 + s**4/24 - s**5/120
    return s + np.expm1(-s)


def tail_integral(phi):
    # logarithmic variable keeps the integrand smooth at small phi
    def integrand(w):
        s = np.exp(w)
        return s*np.exp(-s)/np.sqrt(2*g(s))
    return quad(integrand, np.log(phi), np.log(phi + 60), limit=200)[0]


def position(phi):
    return -np.sqrt(2*g(phi)) + tail_integral(phi)


def phi_at(xi):
    return np.exp(brentq(lambda w: position(np.exp(w)) - xi, -30, 6))


def uptake(exposure):
    return np.sqrt(2*g(exposure))


small = 1e-6
C = small*np.exp(tail_integral(small))
half_slope = 0.5*np.sqrt(2*np.log(2) - 1)


# ---- time-dependent diffusion and adsorption, solved directly ----
def simulate(mouth, stops, kappa=0.0, dx=0.02, length=30.0, dt=0.02):
    x = np.arange(0, length + dx/2, dx)
    u = np.ones_like(x)
    band = np.zeros((3, len(x)))
    band[0, 2:] = 1/dx**2
    band[2, :-2] = 1/dx**2
    band[1, 0] = band[1, -1] = 1

    def gas(vacancy, boundary):
        band[1, 1:-1] = -2/dx**2 - vacancy[1:-1]
        rhs = -kappa*(1 - vacancy)
        rhs[0], rhs[-1] = boundary, 0
        return solve_banded((1, 1), band, rhs)

    def advance(vacancy, n, step):
        rate = n + kappa
        equilibrium = kappa/(rate + 1e-300)
        return equilibrium + (vacancy - equilibrium)*np.exp(-rate*step)

    exposure, saved = 0.0, []
    for k in range(round(max(stops)/dt)):
        boundary = mouth((k + 0.5)*dt)
        middle = advance(u, gas(u, boundary), dt/2)
        n = gas(middle, boundary)
        u = advance(u, n, dt)
        exposure += boundary*dt
        if any(k + 1 == round(stop/dt) for stop in stops):
            saved.append((exposure, u.copy(), n.copy()))
    return x, saved


x, snapshots = simulate(lambda t: 1 + 0.8*np.sin(0.7*t), [5.0, 40.0])
shape_error = 0.0
for exposure, u, n in snapshots:
    theta = 1 - u
    X = np.sum((theta[1:] + theta[:-1])/2*np.diff(x))
    assert abs(X - uptake(exposure)) < 5e-3
    for point in np.linspace(0.5, X + 5, 12):
        i = int(np.argmin(abs(x - point)))
        phi = -np.log(u[i])
        predicted = X + position(phi) - tail_integral(exposure)
        shape_error = max(shape_error, abs(predicted - x[i]))
assert shape_error < 5e-3
for xi in (-4.0, -6.0):
    log_u = np.interp(X + xi, x, np.log(u))
    assert abs(log_u + 1 + xi**2/2) < 0.03
for xi in (5.0, 7.0):
    log_theta = np.interp(X + xi, x[:-1], np.log(theta[:-1]))
    assert abs(log_theta - np.log(C) + xi) < 0.02
slope_sim = np.interp(0.5, theta[::-1], -np.gradient(theta, x)[::-1])
assert abs(slope_sim/half_slope - 1) < 5e-3

# desorption: vacancy far behind the front settles at kappa/n
kappa_test = 1e-3
x, saved = simulate(lambda t: 1.0, [40.0], kappa=kappa_test)
i = int(np.argmin(abs(x - 1)))
floor_ratio = saved[0][1][i]*saved[0][2][i]/kappa_test
assert abs(floor_ratio - 1) < 0.05


# ---- free flights in a cylinder; lengths in diameters ----
def flight_integral(z):
    return z/(2*(np.sqrt(z*z + 1) + z))


def mouth_view(z):
    return (z*z + 0.5)/np.sqrt(z*z + 1) - z


nodes, weights = np.polynomial.legendre.leggauss(200)
angle, weight = nodes*np.pi/2, weights*np.pi/2
for z in (0.3, 1.3, 4.0):
    low = np.arctan(z/np.cos(angle))
    inner = (np.pi/2 - low - np.sin(low)*np.cos(low))/2
    direct = np.sum(weight*np.cos(angle)*inner)/np.pi
    assert abs(direct - mouth_view(z)) < 1e-5
    eps = 1e-4
    derivative = (flight_integral(z+eps) - flight_integral(z-eps))/(2*eps)
    assert abs(derivative - direct) < 1e-5
psi, gam = np.meshgrid(angle, angle, indexing="ij")
cosine_law = np.cos(gam)**2*np.cos(psi)/np.pi
flight_sq = np.sum(np.outer(weight, weight)*cosine_law
                   * (np.cos(psi)*np.tan(gam))**2)
assert abs(flight_sq - 2/3) < 1e-6

# mouth length: net inflow of a linear wall dose minus its missing backflow;
# the part of the view-factor moment beyond z = 200 is 1/(8*200)
view_moment = quad(lambda z: z*mouth_view(z), 0, 200, limit=200)[0] + 1/1600
mouth_length = 2*flight_sq - 4*view_moment
assert abs(mouth_length - 2/3) < 1e-4


def free_flight(beta, exposure, length, h, longest=None):
    # unknown Phi = -ln(vacancy); every re-emission follows the cosine law;
    # the pore has no bottom, and collisions in the gas are left out
    count = round(length/h)
    r = h*np.arange(count)
    z = r + h/2
    column = -(flight_integral(r + h) - 2*flight_integral(r)
               + flight_integral(abs(r - h)))/h
    column[0] = 1 - 2*flight_integral(h)/h
    # averaging over cells adds h^2/6 to the mean square flight: remove it
    column[0] += 1/6
    column[1] -= 1/12
    assert column.min() > 0
    M = toeplitz(column)
    M[0, 0] -= 1/12
    M[-1, -1] -= 1/12
    # flights beyond the grid follow the far law K = 3/(8 z^4)
    grid_sq = 2*np.sum(column*r**2) + 0.75/length
    assert abs(grid_sq/flight_sq - 1) < 2e-3
    source = (flight_integral(r + h) - flight_integral(r))/h
    if longest is not None:
        # forbidden flights leave the molecule where it was
        kept = np.where(toeplitz(r) <= longest, M, 0)
        lost = (M - kept).sum(axis=1) + np.where(z > longest, source, 0)
        M = kept + np.diag(lost)
        source = np.where(z > longest, 0, source)
    lam_d = 1/np.sqrt(3*beta)
    y = uptake(exposure) - z/lam_d
    Phi = np.where(y > 0, 1 + y**2/2, np.exp(np.minimum(y, 0)))
    identity = np.eye(count)
    for _ in range(40):
        vac = np.exp(-Phi)
        residual = Phi - M @ (Phi - beta*(1 - vac)) - exposure*source
        jacobian = identity - M*(1 - beta*vac)[None, :]
        change = np.linalg.solve(jacobian, residual)
        Phi = np.maximum(Phi - change, 0)
        if np.max(abs(change)) < 1e-9:
            break
    else:
        raise AssertionError("free-flight equation did not converge")
    front = np.sum(-np.expm1(-Phi))*h/lam_d
    return z/lam_d - front, Phi, front


# ---- worked example: deep memory hole, round model values ----
d = 100e-9
depth = 10e-6
temperature = 500.0
torr = const.torr
pressure = 0.1*torr
total_pressure = 1.0*torr
molar_mass = 0.100
beta = 0.01
sites = 4e18
pulse = 0.1
collision_diameter = 0.5e-9
barrier = 1.5
attempt = 1e13
film = 0.1e-9

kT = const.k*temperature
speed = np.sqrt(8*kT/(np.pi*molar_mass/const.N_A))
density = pressure/kT
D = flight_sq*d*speed/2
lam = np.sqrt(D*(d/4)/(beta*speed/4))
assert abs(lam/(d/np.sqrt(3*beta)) - 1) < 1e-6
rate = beta*density*speed/4/sites
exposure = rate*pulse
X = uptake(exposure)


def front_with_mouth(sticking, dose):
    extra = mouth_length*np.sqrt(3*sticking)
    inside = brentq(lambda t: t + extra*uptake(t) - dose, 1e-6, dose)
    return uptake(inside)


X_mouth = front_with_mouth(beta, exposure)
xi_f, Phi_f, X_f = free_flight(beta, exposure, 140, 0.125)
beta_low = beta/10
xi_l, Phi_l, X_l = free_flight(beta_low, exposure, 380, 0.2)
xi_c, Phi_c, X_c = free_flight(beta, exposure, 140, 0.125, longest=15)
deviation = X_f/X_mouth - 1
deviation_low = X_l/front_with_mouth(beta_low, exposure) - 1
assert abs(deviation) < 0.06
assert abs(deviation_low) < abs(deviation)
assert abs(X_f - X_mouth) < abs(X_f - X)
# mouth length that would make the diffusion front match free flights
effective_length = (exposure - 1 - X_f**2/2)/X_f*lam/d


def coverage(xi_grid, Phi, xi):
    return -np.expm1(-np.interp(xi, xi_grid, Phi))


def excess(xi_grid, Phi, xi):
    return coverage(xi_grid, Phi, xi)/-np.expm1(-phi_at(xi))


ratio_full = excess(xi_f, Phi_f, 10)
ratio_short = excess(xi_c, Phi_c, 10)
assert ratio_full > 4 and ratio_short < 2
assert excess(xi_l, Phi_l, 8) < excess(xi_f, Phi_f, 8)
scan = np.arange(1, 10.01, 0.25)
cross = next(s for s in scan if excess(xi_f, Phi_f, s) > 2)
cross_low = next(s for s in scan if excess(xi_l, Phi_l, s) > 2)
assert cross_low > cross
theta_f = -np.expm1(-Phi_f)
slope_f = np.interp(0.5, theta_f[::-1],
                    -np.gradient(theta_f, xi_f)[::-1])

xi_half = position(np.log(2))
xi_ahead = position(-np.log(0.99))
xi_behind = position(-np.log(0.01))
stored = density*d/(4*sites)
free_path = kT/(np.sqrt(2)*np.pi*collision_diameter**2*total_pressure)
desorption = attempt*np.exp(-barrier*const.e/kT)
kappa = desorption/rate
meet = brentq(lambda y: 1 + y*y/2 - np.log(y/(kappa*X)), 1, 20)

nm = 1e9
print(f"Tail constant C: {C:.4f} (no unit)")
print(f"Half-coverage slope: {half_slope:.4f} per lam")
print(f"Largest simulated shape error: {shape_error:.1e} lam")
print(f"Simulated floor / (kappa/n): {floor_ratio:.3f}")
print(f"Mean square flight: {flight_sq:.4f} d^2")
print(f"Mouth length, linear-dose estimate: {mouth_length:.4f} d")
print(f"Diameter: {d*nm:.0f} nm; depth: {depth*nm:.0f} nm")
print(f"Temperature: {temperature:.0f} K")
print(f"Precursor pressure: {pressure/torr:.2f} Torr")
print(f"Total pressure: {total_pressure/torr:.2f} Torr")
print(f"Molar mass: {molar_mass*1e3:.0f} g/mol")
print(f"Sticking probability: {beta:.3f}")
print(f"Saturation density: {sites*1e-18:.1f} nm^-2")
print(f"Pulse: {pulse:.2f} s")
print(f"Mean thermal speed: {speed:.1f} m/s")
print(f"Gas density: {density:.3e} m^-3")
print(f"Knudsen diffusivity: {D*1e4:.4f} cm^2/s")
print(f"Penetration length lam: {lam*nm:.1f} nm")
print(f"Bare-site adsorption rate: {rate:.1f} s^-1")
print(f"Exposure: {exposure:.2f} (no unit)")
print(f"Front X: {X:.3f} lam = {X*lam*nm:.0f} nm")
print(f"Front speed at pulse end: {rate*lam/X*1e6:.2f} um/s")
print(f"Front to bottom: {depth/lam-X:.2f} lam")
print(f"Half coverage at xi: {xi_half:.4f} lam")
print(f"1% coverage at xi: {xi_ahead:.3f} lam")
print(f"1% vacancy at xi: {xi_behind:.3f} lam")
print(f"50% to 1% coverage: {(xi_ahead-xi_half)*lam*nm:.0f} nm")
print(f"50% to 1% vacancy: {(xi_half-xi_behind)*lam*nm:.0f} nm")
print(f"Half-coverage slope: {half_slope/(lam*1e6):.4f} um^-1")
print(f"Front with mouth resistance: {X_mouth*lam*nm:.0f} nm")
print(f"Front with free flights: {X_f*lam*nm:.0f} nm")
print(f"Mouth length matching free flights: {effective_length:.2f} d")
print(f"Free-flight deviation: {100*deviation:.2f} %")
print(f"Same, sticking {beta_low:.3f}: {100*deviation_low:.2f} %")
print(f"Free-flight half slope: {slope_f:.4f} per lam")
for s in (2, 4, 6, 8):
    a, b = -np.expm1(-phi_at(s)), coverage(xi_f, Phi_f, s)
    print(f"Endless-pore coverage xi={s}: diffusion {a:.2e}, flights {b:.2e}")
for s in (-2, -4, -6):
    a, b = np.exp(-phi_at(s)), np.exp(-np.interp(s, xi_f, Phi_f))
    print(f"Vacancy xi={s}: diffusion {a:.2e}, flights {b:.2e}")
print(f"Flight tail doubles coverage by xi: {cross:.2f} lam")
print(f"Same, sticking {beta_low:.3f}: {cross_low:.2f} lam")
print(f"Endless-pore tail excess at xi=10, all flights: {ratio_full:.2f}")
print(f"Same, flights below 15 d only: {ratio_short:.2f}")
print(f"Stored gas / saturated uptake: {stored:.2e}")
print(f"Collision diameter: {collision_diameter*nm:.2f} nm")
print(f"Mean free path, all molecules alike: {free_path*nm:.0f} nm")
print(f"Mean free path / diameter: {free_path/d:.0f}")
print(f"Barrier: {barrier:.2f} eV; attempt rate: {attempt:.0e} s^-1")
print(f"Desorption rate: {desorption:.2e} s^-1")
print(f"Vacancy floor at mouth during pulse: {kappa:.2e}")
print(f"Gaussian meets floor: {meet:.2f} lam behind front")
print(f"Vacancy there from each limit alone: {np.exp(-1-meet**2/2):.2e}")
print(f"Film per cycle: {film*nm:.2f} nm")
print(f"Diameter loss per cycle: {200*film/d:.2f} %")
print("PASS")
```

Printed output:

```
Tail constant C: 0.6624 (no unit)
Half-coverage slope: 0.3108 per lam
Largest simulated shape error: 6.6e-05 lam
Simulated floor / (kappa/n): 1.001
Mean square flight: 0.6667 d^2
Mouth length, linear-dose estimate: 0.6667 d
Diameter: 100 nm; depth: 10000 nm
Temperature: 500 K
Precursor pressure: 0.10 Torr
Total pressure: 1.00 Torr
Molar mass: 100 g/mol
Sticking probability: 0.010
Saturation density: 4.0 nm^-2
Pulse: 0.10 s
Mean thermal speed: 325.4 m/s
Gas density: 1.931e+21 m^-3
Knudsen diffusivity: 0.1085 cm^2/s
Penetration length lam: 577.4 nm
Bare-site adsorption rate: 392.7 s^-1
Exposure: 39.27 (no unit)
Front X: 8.749 lam = 5051 nm
Front speed at pulse end: 25.92 um/s
Front to bottom: 8.57 lam
Half coverage at xi: -0.1608 lam
1% coverage at xi: 4.187 lam
1% vacancy at xi: -2.686 lam
50% to 1% coverage: 2510 nm
50% to 1% vacancy: 1458 nm
Half-coverage slope: 0.5383 um^-1
Front with mouth resistance: 4985 nm
Front with free flights: 4913 nm
Mouth length matching free flights: 1.40 d
Free-flight deviation: -1.44 %
Same, sticking 0.001: -0.59 %
Free-flight half slope: 0.3082 per lam
Endless-pore coverage xi=2: diffusion 8.45e-02, flights 8.84e-02
Endless-pore coverage xi=4: diffusion 1.20e-02, flights 1.65e-02
Endless-pore coverage xi=6: diffusion 1.64e-03, flights 4.20e-03
Endless-pore coverage xi=8: diffusion 2.22e-04, flights 1.64e-03
Vacancy xi=-2: diffusion 5.02e-02, flights 5.32e-02
Vacancy xi=-4: diffusion 1.23e-04, flights 1.24e-04
Vacancy xi=-6: diffusion 5.60e-09, flights 4.69e-09
Flight tail doubles coverage by xi: 5.50 lam
Same, sticking 0.001: 7.00 lam
Endless-pore tail excess at xi=10, all flights: 29.40
Same, flights below 15 d only: 0.79
Stored gas / saturated uptake: 1.21e-05
Collision diameter: 0.50 nm
Mean free path, all molecules alike: 46617 nm
Mean free path / diameter: 466
Barrier: 1.50 eV; attempt rate: 1e+13 s^-1
Desorption rate: 7.60e-03 s^-1
Vacancy floor at mouth during pulse: 1.93e-05
Gaussian meets floor: 4.27 lam behind front
Vacancy there from each limit alone: 3.96e-05
Film per cycle: 0.10 nm
Diameter loss per cycle: 0.20 %
PASS
```
